# Thermally Averaged Phonon Emission in a One-Dimensional Subband: A Root-Variable Rule: a numerical check

```python
# Result under test: the thermally averaged optical-phonon emission rate in a
# one-dimensional parabolic subband is
#   <W> = pi D^2 (N+1)/(rho w A) * sqrt(2m)/(2 pi hbar) * J(a)/sqrt(pi kT),
#   J(a) = int_a^inf exp(-x)/sqrt(x(x-a)) dx = exp(-a/2) K0(a/2),
# and x = a + u^2 turns the slowly convergent midpoint sum for J into an
# exponentially convergent one.
# D: deformation field, N: phonon occupation, rho: mass density, w: phonon
# angular frequency, 1/A: integral of |psi|^4 over the cross-section,
# m: transport mass, a: phonon energy / kT, x: electron kinetic energy / kT.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.special import k0
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, q_e = sc.hbar, sc.e
temperature = 300.0
kT = sc.k * temperature
kT_meV = kT / q_e * 1e3
side = 3e-9
m_light, m_heavy = 0.19, 0.92
mass = m_light * sc.m_e
phonon_meV = 62.0
field_eVcm = 11e8
density = 2330.0
D = field_eVcm * 100 * q_e
omega = phonon_meV * 1e-3 * q_e / hbar
a = phonon_meV / kT_meV
U = 6.0                      # cut-off in u; energy window is U^2 in units of kT


def bose(r):
    return 1 / np.expm1(r)


def J_closed(r):
    return np.exp(-r / 2) * k0(r / 2)


def root_rule(r, n):
    h = U / n
    u = (np.arange(n) + 0.5) * h
    return 2 * np.exp(-r) * h * np.sum(np.exp(-u**2) / np.sqrt(u**2 + r))


def uniform_rule(r, n, offset=0.5):
    h = U**2 / n
    y = (np.arange(n) + offset) * h
    return h * np.sum(np.exp(-r - y) / np.sqrt(y * (y + r)))


def uniform_error_law(r, n, offset=0.5):
    return (float(mp.zeta(0.5, offset)) * np.sqrt(U**2 / n)
            * np.exp(-r) / np.sqrt(r))


def root_error_law(r, n):
    xi = 2 * np.pi * n / U
    s = np.sqrt(r)
    return -4 * np.exp(-xi * s) * np.sqrt(np.pi / (2 * s * (xi - 2 * s)))


# Rates from the derived formulas
J = J_closed(a)
occupation = bose(a)
coupling = np.pi * D**2 * (occupation + 1) / (density * omega)
inverse_area = 9 / (4 * side**2)
dos_factor = np.sqrt(2 * mass) / (2 * np.pi * hbar)
state_rate = coupling * inverse_area * dos_factor / np.sqrt(kT)
mean_rate = coupling * inverse_area * dos_factor * J / np.sqrt(np.pi * kT)

# Transverse phonon sum from the form factor of the hard-wall ground state
nx = 600
pos = (np.arange(nx) + 0.5) * side / nx
prob = 2 / side * np.sin(np.pi * pos / side)**2
dq = 0.5 / side
q = np.arange(-120, 121) * dq
form = np.cos(np.outer(q, pos - side / 2)) @ prob * side / nx
phonon_sum = (np.sum(form**2) * dq / (2 * np.pi))**2
assert abs(phonon_sum / inverse_area - 1) < 1e-5

# Golden rule by explicit sums over initial and final wavevectors.
# A Gaussian of width 0.03 kT replaces the energy delta function; its bias is
# of order width^2, below 0.2 percent.
dk = 0.002
kap = (np.arange(2500) + 0.5) * dk
blur = 0.03
k_thermal = np.sqrt(2 * mass * kT) / hbar


def final_sum(x_initial, gain):
    z = (x_initial + gain - kap**2) / blur
    return np.sum(np.exp(-z**2 / 2)) * dk / (blur * np.sqrt(2 * np.pi))


def thermal_pair_average(gain):
    weights = np.exp(-kap**2)
    sums = np.array([final_sum(k**2, gain) for k in kap])
    return np.sum(weights * sums) / np.sum(weights)


matrix_part = (2 * np.pi / hbar) * hbar * D**2 / (2 * density * omega)
to_rate = matrix_part * phonon_sum * k_thermal / (np.pi * kT)
state_sum = to_rate * (occupation + 1) * final_sum(a + 1, -a)
emission_sum = to_rate * (occupation + 1) * thermal_pair_average(-a)
absorption_sum = to_rate * occupation * thermal_pair_average(a)
assert abs(state_sum / state_rate - 1) < 1e-3
assert abs(emission_sum / mean_rate - 1) < 2e-3
assert abs(absorption_sum / mean_rate - 1) < 2e-3

# Closed form against adaptive quadrature of the singular integral
mp.mp.dps = 25
for r in (0.3, a, 6.0):
    direct = mp.quad(lambda y: mp.exp(-r - y) / mp.sqrt(y * (y + r)),
                     [0, 1, 5, 20, 80])
    assert abs(float(direct) / J_closed(r) - 1) < 1e-7

# Error laws against measured errors
for n in (12, 16):
    assert abs((root_rule(a, n) - J) / root_error_law(a, n) - 1) < 0.05
for offset in (0.05, 0.5, 1.0):
    measured = uniform_rule(a, 4000, offset) - J
    assert abs(measured / uniform_error_law(a, 4000, offset) - 1) < 0.02
corrected = [uniform_rule(a, n) - uniform_error_law(a, n) - J
             for n in (1000, 4000)]
corrected_order = np.log(corrected[0] / corrected[1]) / np.log(4)
assert abs(corrected_order - 1.5) < 0.03


def nodes_needed(r, tol):
    good = [abs(root_rule(r, n) / J_closed(r) - 1) < tol for n in range(1, 81)]
    assert good[-1]
    return max([i + 1 for i, ok in enumerate(good) if not ok], default=0) + 1


target = 1e-3
n_root = nodes_needed(a, target)
n_uniform = int(np.ceil((uniform_error_law(a, 1) / (J * target))**2))
uniform_check = uniform_rule(a, n_uniform) / J - 1
assert abs(abs(uniform_check) / target - 1) < 0.01
a_soft = 12.0 / kT_meV

# Fermi statistics and final-state blocking at fixed line density
v = (np.arange(400) + 0.5) * 8.0 / 400
dv = 8.0 / 400
line_dos = 8 * np.sqrt(mass * kT / (2 * np.pi * hbar**2))   # 4 valleys, 2 spins


def fermi(x, eta):
    return 1 / (1 + np.exp(x - eta))


def degenerate_factor(per_cm):
    def excess(eta):
        filled = 2 * dv * np.sum(fermi(v**2, eta)) / np.sqrt(np.pi)
        return line_dos * filled - per_cm * 100
    eta = brentq(excess, -15, 15)
    top = 2 * dv * np.sum(fermi(a + v**2, eta) * (1 - fermi(v**2, eta))
                          / np.sqrt(a + v**2))
    check = quad(lambda x: fermi(x, eta) * (1 - fermi(x - a, eta)) / np.sqrt(x),
                 a, a + 50, weight='alg', wvar=(-0.5, 0), limit=200)[0]
    assert abs(top / check - 1) < 1e-6
    bottom = 2 * dv * np.sum(fermi(v**2, eta))
    return eta, top / bottom / (J / np.sqrt(np.pi))


eta_low, fermi_low = degenerate_factor(1e6)
eta_high, fermi_high = degenerate_factor(1e7)

# Nonparabolic dispersion E(1 + alpha E) = confinement + kinetic (energies in eV)
alpha = 0.5
unit = (hbar * np.pi / side)**2 / (2 * sc.m_e) / q_e


def bent(g):
    return (-1 + np.sqrt(1 + 4 * alpha * g)) / (2 * alpha)


g_ground = unit * (1 / m_heavy + 1 / m_light)
g_excited = unit * (4 / m_heavy + 1 / m_light)
g_twofold = unit * (2 / m_light)
slope = np.sqrt(1 + 4 * alpha * g_ground)
alpha_t = alpha * kT_meV * 1e-3


def dos_shape(x):
    return (slope + 2 * alpha_t * x) / np.sqrt(slope + alpha_t * x)


def bent_kinetic(k):
    return (bent(g_ground + k**2 * kT_meV * 1e-3) - bent(g_ground)) / (kT_meV * 1e-3)


step = 1e-4
velocity = (bent_kinetic(1.3 + step) - bent_kinetic(1.3 - step)) / (2 * step)
x_test = bent_kinetic(1.3)
assert abs(2 / velocity * np.sqrt(x_test) / dos_shape(x_test) - 1) < 1e-6
top = np.sum(np.exp(-a - v**2) * dos_shape(a + v**2) * dos_shape(v**2)
             / np.sqrt(a + v**2))
nonparabolic = top / np.sum(np.exp(-v**2) * dos_shape(v**2)) / (J / np.sqrt(np.pi))

# Emission by electrons of the first excited subband falling to the lowest one
prob2 = 2 / side * np.sin(2 * np.pi * pos / side)**2
overlap_ratio = np.sum(prob * prob2) / np.sum(prob**2)


def excited_share(gap_meV):
    gap = gap_meV / kT_meV
    b = gap - a
    assert b > 0
    integral = np.exp(b) * root_rule(b, 80)
    pair = thermal_pair_average(b) * 2 * np.sqrt(np.pi)
    assert abs(pair / integral - 1) < 3e-3
    return overlap_ratio * np.exp(-gap) * integral / J


gap_par = (g_excited - g_ground) * 1e3
gap_non = (bent(g_excited) - bent(g_ground)) * 1e3
share_par, share_non = excited_share(gap_par), excited_share(gap_non)
gap_two = (bent(g_twofold) - bent(g_ground)) * 1e3
pop_two = 0.5 * np.sqrt(m_heavy / m_light) * np.exp(-gap_two / kT_meV)

# Broadening estimate: Gaussian spread of the energy balance with one fixed width.
# The factor depends on the line shape, and the fixed width overstates lifetime
# broadening, because slow electrons and slow final states are broadened far less.
width_meV = hbar * state_rate / q_e * 1e3


def broadened(n):
    z, wt = np.polynomial.hermite.hermgauss(n)
    shifted = a + np.sqrt(2) * width_meV / kT_meV * z
    assert shifted.min() > 0
    return np.sum(wt * J_closed(shifted)) / np.sqrt(np.pi) / J


broad_factor = broadened(8)
assert abs(broadened(6) / broad_factor - 1) < 5e-3

# Other intervalley phonons: energy (meV), field (1e8 eV/cm), final valleys
others = [(12, 0.5, 1), (19, 0.8, 1), (19, 0.3, 2), (47, 2.0, 2), (59, 2.0, 2)]
event_ratio = energy_ratio = 0.0
for e_ph, d_ph, valleys in others:
    r = e_ph / kT_meV
    part = (valleys * (d_ph * 1e8 / field_eVcm)**2 * phonon_meV / e_ph
            * (bose(r) + 1) / (occupation + 1) * J_closed(r) / J)
    event_ratio += part
    energy_ratio += part * e_ph / phonon_meV

# Hot electrons, lattice unchanged
hot_T = 600.0
hot_factor = J_closed(a * temperature / hot_T) / J * np.sqrt(temperature / hot_T)

print(f"temperature: {temperature:.0f} K; kT: {kT_meV:.3f} meV")
print(f"wire side: {side*1e9:.1f} nm; transport mass: {m_light:.2f} m0")
print(f"phonon energy: {phonon_meV:.1f} meV; a = {a:.4f}")
print(f"deformation field: {field_eVcm:.2e} eV/cm; density: {density/1000:.2f} g/cm3")
print(f"phonon occupation N: {occupation:.4f}")
print(f"1/A: {inverse_area*1e-18:.4f} nm^-2; phonon sum: {phonon_sum*1e-18:.4f} nm^-2")
print(f"J(a): {J:.8f}")
print(f"state rate at kT above threshold: {state_rate:.4e} 1/s")
print(f"mean emission rate: {mean_rate:.4e} 1/s")
print(f"mean time per emission: {1e12/mean_rate:.4f} ps")
print(f"emission from wavevector sums: {emission_sum:.4e} 1/s")
print(f"absorption from wavevector sums: {absorption_sum:.4e} 1/s")
print(f"energy window: {U**2:.0f} kT; cut-off U: {U:.0f}")
print("relative errors of J at equal node number (root rule, uniform rule):")
for n in (4, 6, 8, 12, 16):
    print(f"  n={n}: {root_rule(a,n)/J-1:.3e}, {uniform_rule(a,n)/J-1:.3e}")
print("uniform rule, relative error (measured, leading law):")
for n in (100, 10000, 1000000):
    print(f"  n={n}: {uniform_rule(a,n)/J-1:.4e}, {uniform_error_law(a,n)/J:.4e}")
print(f"root rule n=12, leading error law: {root_error_law(a,12)/J:.3e}")
print("uniform rule n=4000, grid offset and relative error:")
for offset in (0.05, 0.5, 1.0):
    print(f"  offset {offset:.2f}: zeta {float(mp.zeta(0.5,offset)):.4f}, "
          f"error {uniform_rule(a,4000,offset)/J-1:.3e}")
print(f"corrected uniform rule: order {corrected_order:.3f}, "
      f"error at n=1000 {corrected[0]/J:.2e}")
print(f"nodes for relative error {target:.0e}: root {n_root}, uniform {n_uniform}")
print(f"root nodes for 1e-6: 62 meV {nodes_needed(a,1e-6)}, "
      f"12 meV {nodes_needed(a_soft,1e-6)}")
print("neglected effects (factor multiplies the mean rate):")
print(f"Fermi factor at 1e6 /cm: {fermi_low:.3f}; Fermi level {eta_low:.2f} kT")
print(f"Fermi factor at 1e7 /cm: {fermi_high:.3f}; Fermi level {eta_high:.2f} kT")
print(f"nonparabolic factor, alpha {alpha:.1f} /eV: {nonparabolic:.3f}")
print(f"excited subband, parabolic: gap {gap_par:.1f} meV, added {share_par:.3f}")
print(f"excited subband, nonparabolic: gap {gap_non:.1f} meV, added {share_non:.3f}")
print(f"twofold valleys, nonparabolic: gap {gap_two:.1f} meV, relative population {pop_two:.4f}")
print(f"broadening: width {width_meV:.2f} meV, factor {broad_factor:.3f}")
print(f"other phonons / this phonon: events {event_ratio:.3f}, energy {energy_ratio:.3f}")
print(f"electrons at {hot_T:.0f} K: factor {hot_factor:.3f}")
print("checks complete")
```

It prints:

```
temperature: 300 K; kT: 25.852 meV
wire side: 3.0 nm; transport mass: 0.19 m0
phonon energy: 62.0 meV; a = 2.3983
deformation field: 1.10e+09 eV/cm; density: 2.33 g/cm3
phonon occupation N: 0.1000
1/A: 0.2500 nm^-2; phonon sum: 0.2500 nm^-2
J(a): 0.09612958
state rate at kT above threshold: 1.6868e+13 1/s
mean emission rate: 9.1485e+11 1/s
mean time per emission: 1.0931 ps
emission from wavevector sums: 9.1546e+11 1/s
absorption from wavevector sums: 9.1489e+11 1/s
energy window: 36 kT; cut-off U: 6
relative errors of J at equal node number (root rule, uniform rule):
  n=4: -5.432e-02, -9.830e-01
  n=6: -1.503e-03, -9.298e-01
  n=8: -4.302e-05, -8.607e-01
  n=12: -4.815e-08, -7.325e-01
  n=16: -6.094e-11, -6.354e-01
uniform rule, relative error (measured, leading law):
  n=100: -2.3061e-01, -2.2155e-01
  n=10000: -2.2165e-02, -2.2155e-02
  n=1000000: -2.2155e-03, -2.2155e-03
root rule n=12, leading error law: -4.813e-08
uniform rule n=4000, grid offset and relative error:
  offset 0.05: zeta 2.9477, error 1.707e-01
  offset 0.50: zeta -0.6049, error -3.507e-02
  offset 1.00: zeta -1.4604, error -8.444e-02
corrected uniform rule: order 1.497, error at n=1000 -3.05e-04
nodes for relative error 1e-03: root 7, uniform 4908489
root nodes for 1e-6: 62 meV 11, 12 meV 20
neglected effects (factor multiplies the mean rate):
Fermi factor at 1e6 /cm: 0.988; Fermi level -2.00 kT
Fermi factor at 1e7 /cm: 0.776; Fermi level 1.47 kT
nonparabolic factor, alpha 0.5 /eV: 1.160
excited subband, parabolic: gap 136.2 meV, added 0.035
excited subband, nonparabolic: gap 105.6 meV, added 0.144
twofold valleys, nonparabolic: gap 133.8 meV, relative population 0.0062
broadening: width 11.10 meV, factor 1.149
other phonons / this phonon: events 0.950, energy 0.390
electrons at 600 K: factor 3.142
checks complete
```
